# Comment on inferring chain end states from matching complex bands: a program that tests the result

```python
"""Identical complex bands do not fix the end levels of a chain.

Sites A1,B1,A2,B2,...: energies +delta (A), -delta (B); hopping v inside
a cell and w between cells. Claim: for real and complex k the bands depend
only on t^2 = v*w and Delta^2 = delta^2 + (v-w)^2, but a free end on A has a
gap level only if v < w, and then at E = delta.
lam = amplitude factor per cell, U = energy shift of the end site,
Gamma = broadening of the end site by a wide-band metal. Energies in eV.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq


def chain_matrix(delta, v, w, sites, end_shift=0.0, second=0.0):
    """Hamiltonian of an open chain that starts on an A site."""
    index = np.arange(sites)
    bonds = np.where(index[:-1] % 2 == 0, v, w)
    h = np.diag(np.where(index % 2 == 0, delta, -delta).astype(float))
    h += np.diag(bonds, 1) + np.diag(bonds, -1)
    h += second * (np.eye(sites, k=2) + np.eye(sites, k=-2))
    h[0, 0] += end_shift
    return h


def bloch_matrix(delta, v, w, k):
    f = v + w * np.exp(-1j * k)
    return np.array([[delta, f], [np.conj(f), -delta]])


def transfer_factor(delta, v, w, energy):
    """Smaller eigenvalue of the one-cell transfer matrix."""
    # (a_n, b_(n-1)) -> (a_n, b_n) -> (a_(n+1), b_n)
    first = np.array([[1, 0], [(energy - delta) / v, -w / v]], complex)
    second = np.array([[-v / w, (energy + delta) / w], [0, 1]], complex)
    values = np.linalg.eigvals(second @ first)
    return values[np.argmin(abs(values))]


def band_factor(energy, t, gap_half):
    """Decaying factor per cell from the common complex band."""
    root = np.sqrt(complex(gap_half**2 - energy**2))
    return -np.exp(-2 * np.arcsinh(root / (2 * t)))


def left_gap_states(delta, v, w, gap_half, end_shift=0.0, sites=161):
    """Gap levels, with vectors, that live at the left end."""
    e, c = np.linalg.eigh(chain_matrix(delta, v, w, sites, end_shift))
    return [(e[j], c[:, j]) for j in range(sites)
            if abs(e[j]) < gap_half - 1e-6
            and np.sum(c[:sites // 2, j]**2) > 0.5]


def required_shift(energy, delta, v, w, t, gap_half):
    """End-site shift that places a level at the given gap energy."""
    lam = band_factor(energy, t, gap_half).real
    return (energy - delta) * w / (w + v * lam)


def mixed_hoppings(delta, t, gap_half):
    """Hoppings v < w with the common bands, for a chosen delta."""
    half_difference = np.sqrt(gap_half**2 - delta**2) / 2
    mean = np.sqrt(half_difference**2 + t**2)
    return mean - half_difference, mean + half_difference


def contact_ldos(delta, v, w, energy, gamma):
    """Site densities of states (1/eV) with the end site on a metal."""
    sites = 161 if v <= w else 160   # far end then has no gap state
    m = energy * np.eye(sites) - chain_matrix(delta, v, w, sites)
    m = m.astype(complex)
    m[0, 0] += 0.5j * gamma
    return -np.diag(np.linalg.inv(m)).imag / np.pi


# Inputs
weak, strong, cell_nm = 1.6, 2.5, 0.5
delta_mixed, gamma = 0.54, 1.0
small_shift, second_hop, permittivity = 0.2, 0.1, 10.0

t = np.sqrt(weak * strong)
D = strong - weak
v_mix, w_mix = mixed_hoppings(delta_mixed, t, D)
chains = {
    "alternating, weak end": (0.0, weak, strong),
    "alternating, strong end": (0.0, strong, weak),
    "ionic": (D, t, t),
    "mixed": (delta_mixed, v_mix, w_mix),
}

# Real bands, complex bands and band-edge weights
k_grid = np.linspace(-np.pi, np.pi, 41)
reference = np.sqrt(D**2 + 4 * t**2 * np.cos(k_grid / 2)**2)
band_error, factor_error, edge_weight = 0.0, 0.0, {}
for name, p in chains.items():
    bands = np.array([np.linalg.eigvalsh(bloch_matrix(*p, k))
                      for k in k_grid])
    band_error = max(band_error, np.max(abs(bands[:, 1] - reference)),
                     np.max(abs(bands[:, 0] + reference)))
    for energy in (-0.7, 0.0, 0.3, 0.85, 0.4 + 0.3j, 2.0 + 0.5j, 5.0 + 1j):
        difference = (transfer_factor(*p, energy)
                      - band_factor(energy, t, D))
        factor_error = max(factor_error, abs(difference))
    vectors = np.linalg.eigh(bloch_matrix(*p, np.pi))[1]
    edge_weight[name] = abs(vectors[0, 1])**2
    assert abs(edge_weight[name] - (1 + p[0] / D) / 2) < 1e-10
assert band_error < 1e-10 and factor_error < 1e-10

# The decay is fastest at midgap
gap_grid = np.linspace(-0.89, 0.89, 179)
decay = [abs(transfer_factor(*chains["ionic"], e)) for e in gap_grid]
assert abs(gap_grid[np.argmin(decay)]) < 1e-9

# Levels of freely terminated chains
states = {name: left_gap_states(*p, D) for name, p in chains.items()}
assert len(states["ionic"]) == 0
assert len(states["alternating, strong end"]) == 0
for name in ("alternating, weak end", "mixed"):
    delta, v, w = chains[name]
    assert len(states[name]) == 1
    level, vector = states[name][0]
    assert abs(level - delta) < 1e-9
    assert abs(vector[6] / vector[4] + v / w) < 1e-8
    assert abs(vector[6] / vector[4] - band_factor(level, t, D)) < 1e-8
    assert np.max(abs(vector[1:20:2])) < 1e-8

# One set of bands, end levels throughout the gap
for delta in np.linspace(-0.8, 0.8, 9):
    v, w = mixed_hoppings(delta, t, D)
    found = left_gap_states(delta, v, w, D)
    assert len(found) == 1 and abs(found[0][0] - delta) < 1e-8
    assert len(left_gap_states(delta, w, v, D)) == 0

# Finite ionic chains never have a gap level
for sites in (2, 7, 20, 41):
    e = np.linalg.eigvalsh(chain_matrix(D, t, t, sites))
    j = np.arange(1, sites + 1)
    squares = D**2 + 4 * t**2 * np.cos(np.pi * j / (sites + 1))**2
    assert np.allclose(np.sort(e**2), np.sort(squares), atol=1e-10)
    assert np.min(abs(e)) > D - 1e-10
ionic_20 = np.min(abs(np.linalg.eigvalsh(chain_matrix(D, t, t, 20))))

# A shifted end site
shifted = {}
for name, shift in (("alternating, weak end", small_shift),
                    ("ionic", -small_shift), ("ionic", -strong)):
    p = chains[name]
    found = left_gap_states(*p, D, shift)
    assert len(found) == 1
    root = brentq(lambda e: required_shift(e, *p, t, D) - shift,
                  -D + 1e-9, D - 1e-9)
    assert abs(found[0][0] - root) < 1e-7
    shifted[name, shift] = found[0]
assert len(left_gap_states(*chains["ionic"], D, small_shift)) == 0
mid_level, mid_vector = shifted["ionic", -strong]
mid_factor = mid_vector[6] / mid_vector[4]
mid_ratio = mid_vector[1] / mid_vector[0]
assert abs(mid_level) < 1e-9 and abs(mid_factor + weak / strong) < 1e-8
assert abs(mid_ratio - np.sqrt(weak / strong)) < 1e-8

# Metal contact: common decay, different strength
cell_ldos, end_ldos, cell_ratio = {}, {}, {}
for name, p in chains.items():
    for energy in (0.3, 0.0):
        rho = contact_ldos(*p, energy, gamma)
        cells = rho[0:40:2] + rho[1:40:2]
        ratio = cells[5] / cells[4]
        assert abs(ratio - abs(band_factor(energy, t, D))**2) < 1e-7
        if energy != 0.0:
            inverse_g = required_shift(energy, *p, t, D)
            formula = gamma / (2 * np.pi) / (inverse_g**2 + gamma**2 / 4)
            assert abs(rho[0] - formula) < 1e-9
    cell_ldos[name], end_ldos[name] = cells[0], rho[0]
    cell_ratio[name] = ratio

# Sizes of neglected effects
lam_mid = band_factor(0.0, t, D).real
kappa_a = -np.log(-lam_mid)
density_length = cell_nm / (2 * kappa_a)
split_level = np.min(abs(np.linalg.eigvalsh(
    chain_matrix(0.0, weak, strong, 20))))
split_formula = (strong**2 - weak**2) / strong * (weak / strong)**10
assert abs(split_level / split_formula - 1) < 0.01   # leading order in tail
e, c = np.linalg.eigh(chain_matrix(0.0, weak, strong, 161,
                                   second=second_hop))
second_level = e[np.argmax(c[0]**2)]
assert abs(second_level - 2 * second_hop * lam_mid) < 0.005  # first order
new_midgap = -2 * second_hop
e_ionic = np.linalg.eigvalsh(chain_matrix(D, t, t, 400, second=second_hop))
intrusion = D - np.min(abs(e_ionic - new_midgap))
assert intrusion < 0.05
coulomb = constants.e / (4 * np.pi * constants.epsilon_0 * permittivity
                         * density_length * 1e-9)

print(f"alternating hoppings: {weak:.2f} and {strong:.2f} eV")
print(f"matched ionic hopping t: {t:.3f} eV")
print(f"matched ionic site energy Delta: {D:.3f} eV")
print(f"common gap: {2 * D:.3f} eV")
print(f"common outer band edge: {np.max(reference):.3f} eV")
print(f"mixed chain delta, v, w: {delta_mixed:.3f}, {v_mix:.4f},"
      f" {w_mix:.4f} eV")
print(f"largest real-band mismatch: {band_error:.1e} eV")
print(f"largest complex-band factor mismatch: {factor_error:.1e}")
print(f"cell length: {cell_nm:.2f} nm")
print(f"midgap factor per cell: {lam_mid:.4f}")
print(f"midgap kappa*a: {kappa_a:.4f}")
print(f"midgap amplitude decay length: {cell_nm / kappa_a:.3f} nm")
print(f"midgap density decay length: {density_length:.3f} nm")
for name in chains:
    print(f"A weight at upper gap edge, {name}: {edge_weight[name]:.3f}")
for name in chains:
    text = ", ".join(f"{s[0] + 0.0:.4f} eV" if abs(s[0]) > 1e-9
                     else f"{0.0:.4f} eV" for s in states[name])
    print(f"free-end gap level, {name}: {text or 'none'}")
mixed_vector = states["mixed"][0][1]
print(f"mixed end-state factor per cell: "
      f"{mixed_vector[6] / mixed_vector[4]:.4f}")
print(f"20-site ionic chain, smallest |E|: {ionic_20:.4f} eV")
print(f"ionic end shift for midgap level: "
      f"{required_shift(0.0, D, t, t, t, D):.3f} eV")
print(f"ionic level with that shift, |E|: {abs(mid_level):.4f} eV")
print(f"its factor per cell: {mid_factor:.4f}")
print(f"its B/A amplitude ratio: {mid_ratio:.4f}")
print(f"metal broadening Gamma: {gamma:.2f} eV")
for name in chains:
    print(f"midgap DOS, {name}: end site {abs(end_ldos[name]):.4f},"
          f" first cell {cell_ldos[name]:.4f} 1/eV")
for name in chains:
    print(f"midgap DOS ratio per cell, {name}: {cell_ratio[name]:.4f}")
contrast = cell_ldos["alternating, weak end"] / cell_ldos["ionic"]
print(f"first-cell DOS, weak end over ionic: {contrast:.2f}")
print(f"alternating level, end shift {small_shift:+.2f} eV: "
      f"{shifted['alternating, weak end', small_shift][0]:.4f} eV")
print(f"ionic level, end shift {-small_shift:+.2f} eV: "
      f"{shifted['ionic', -small_shift][0]:.4f} eV")
print(f"10-cell alternating chain, end levels: +/-{split_level:.4f} eV")
print(f"second-neighbour hopping: {second_hop:.2f} eV")
print(f"midgap then: {new_midgap:.4f} eV")
print(f"alternating end level then: {second_level:.4f} eV")
print(f"ionic B-end level depth inside gap then: {intrusion:.4f} eV")
print(f"relative permittivity for estimate: {permittivity:.1f}")
print(f"Coulomb scale at density decay length: {coulomb:.3f} eV")
print("every check passed")
```

Printed output:

```
alternating hoppings: 1.60 and 2.50 eV
matched ionic hopping t: 2.000 eV
matched ionic site energy Delta: 0.900 eV
common gap: 1.800 eV
common outer band edge: 4.100 eV
mixed chain delta, v, w: 0.540, 1.6721, 2.3921 eV
largest real-band mismatch: 1.8e-15 eV
largest complex-band factor mismatch: 1.4e-15
cell length: 0.50 nm
midgap factor per cell: -0.6400
midgap kappa*a: 0.4463
midgap amplitude decay length: 1.120 nm
midgap density decay length: 0.560 nm
A weight at upper gap edge, alternating, weak end: 0.500
A weight at upper gap edge, alternating, strong end: 0.500
A weight at upper gap edge, ionic: 1.000
A weight at upper gap edge, mixed: 0.800
free-end gap level, alternating, weak end: 0.0000 eV
free-end gap level, alternating, strong end: none
free-end gap level, ionic: none
free-end gap level, mixed: 0.5400 eV
mixed end-state factor per cell: -0.6990
20-site ionic chain, smallest |E|: 0.9483 eV
ionic end shift for midgap level: -2.500 eV
ionic level with that shift, |E|: 0.0000 eV
its factor per cell: -0.6400
its B/A amplitude ratio: 0.8000
metal broadening Gamma: 1.00 eV
midgap DOS, alternating, weak end: end site 0.6366, first cell 0.6366 1/eV
midgap DOS, alternating, strong end: end site 0.0000, first cell 0.0255 1/eV
midgap DOS, ionic: end site 0.0245, first cell 0.0402 1/eV
midgap DOS, mixed: end site 0.1321, first cell 0.1411 1/eV
midgap DOS ratio per cell, alternating, weak end: 0.4096
midgap DOS ratio per cell, alternating, strong end: 0.4096
midgap DOS ratio per cell, ionic: 0.4096
midgap DOS ratio per cell, mixed: 0.4096
first-cell DOS, weak end over ionic: 15.85
alternating level, end shift +0.20 eV: 0.1178 eV
ionic level, end shift -0.20 eV: 0.8836 eV
10-cell alternating chain, end levels: +/-0.0170 eV
second-neighbour hopping: 0.10 eV
midgap then: -0.2000 eV
alternating end level then: -0.1280 eV
ionic B-end level depth inside gap then: 0.0045 eV
relative permittivity for estimate: 10.0
Coulomb scale at density decay length: 0.257 eV
every check passed
```
